# The Brooks-Herring momentum-relaxation rate from Born scattering by screened ions: a numerical check

```python
"""Brooks-Herring momentum-relaxation rate, tested and applied to n-type GaAs.

Result under test (SI units, parabolic band, first Born approximation):
  1/tau = N Z^2 e^4 m / (8 pi eps^2 hbar^3 k^3) * [ln(1+b) - b/(1+b)]
  b = 4 k^2 L^2
N: ion density, Z: ion charge number, m: band mass, eps: permittivity,
k: electron wave number, L: screening length, tau: momentum relaxation time.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import (dawsn, spherical_jn, spherical_yn,
                           roots_genlaguerre)

e, hbar, kB, eps0 = const.e, const.hbar, const.k, const.epsilon_0

# Rough typical GaAs values and chosen operating point
mass_ratio, eps_static, eps_high = 0.067, 12.9, 10.9
temperature, density = 77.0, 3e21            # K, m^-3
phonon_energy = 0.036 * e                    # J
deformation, stiffness = 7.0 * e, 1.4e11     # J, Pa
piezo_K2, gap_eV = 0.003, 1.5
m = mass_ratio * const.m_e
eps = eps_static * eps0
kT = kB * temperature
k_thermal = np.sqrt(2 * m * kT) / hbar
bohr = 4 * np.pi * eps * hbar**2 / (m * e**2)


def bracket(b):
    return np.log1p(b) - b / (1 + b)


def bh_rate(k, ions, length, Z=1):
    pref = ions * Z**2 * e**4 * m / (8 * np.pi * eps**2 * hbar**3 * k**3)
    return pref * bracket(4 * k**2 * length**2)


gl_x, gl_w = np.polynomial.legendre.leggauss(160)


def elastic_rate(k, coupling, mass=m, h=hbar):
    """Momentum-relaxation rate; coupling(q) = volume * |matrix element|^2."""
    k = np.atleast_1d(k)[:, None]
    q = k * (gl_x + 1)
    integral = np.sum(gl_w * k * q**3 * coupling(q), axis=1)
    return mass / (4 * np.pi * h**3 * k[:, 0]**3) * integral


# ---- Fourier transform of the Yukawa potential, by radial quadrature
for q, length in ((0.3, 1.7), (2.0, 0.9)):
    radial = quad(lambda r: np.sin(q * r) * np.exp(-r / length),
                  0, 40 * length, limit=300)[0]
    assert abs(4*np.pi/q*radial / (4*np.pi/(q*q + length**-2)) - 1) < 1e-7

# ---- Golden rule summed over a 3D lattice of final states (hbar=m=k=1)
spacing = 0.03
axis = (np.arange(-48, 48) + 0.5) * spacing
kx, ky, kz = np.meshgrid(axis, axis, axis, indexing="ij")
kk = kx**2 + ky**2 + kz**2
loss = 1 - kz / np.sqrt(kk)
q2 = kk + 1 - 2 * kz


def lattice_rate(coupling_grid):
    sums = []
    for width in (0.05, 0.05 * np.sqrt(2)):
        delta = np.exp(-0.5 * ((kk - 1) / 2 / width)**2)
        delta /= width * np.sqrt(2 * np.pi)
        sums.append(2 * np.pi * np.sum(coupling_grid * loss * delta)
                    * spacing**3 / (2 * np.pi)**3)
    return 2 * sums[0] - sums[1]     # removes the quadratic width error


beta = 0.8
lattice_yukawa = lattice_rate(1 / (q2 + beta**2)**2)
formula_yukawa = bracket(4 / beta**2) / (8 * np.pi)
assert abs(lattice_yukawa / formula_yukawa - 1) < 2e-3
lattice_flat = lattice_rate(np.ones_like(kk))
flat = elastic_rate(1.0, lambda q: np.ones_like(q), 1.0, 1.0)[0]
assert abs(lattice_flat / flat - 1) < 2e-3
del kx, ky, kz, kk, loss, q2

# ---- Unweighted angular integral and the limits of the bracket
b_test = 4 / beta**2
unweighted = quad(lambda c: 1 / (2 * (1 - c) + beta**2)**2, -1, 1)[0]
assert abs(unweighted / (b_test**2 / (8 * (1 + b_test))) - 1) < 1e-8
for b_lim, limit in ((1e-3, 0.5e-6), (1e5, np.log(1e5) - 1)):
    value = quad(lambda u: u / (1 + u)**2, 0, b_lim,
                 points=[1, 10, 100, 1000] if b_lim > 1 else None,
                 limit=300)[0]
    assert abs(value / limit - 1) < 2e-3
    assert abs(value / bracket(b_lim) - 1) < 1e-6


# ---- Partial waves: cross-section beyond the Born approximation
def transfer_section(eta, kL, sign):
    """k^2 * momentum-transfer cross-section; eta = 1/(k*bohr).

    sign=+1 attractive, -1 repulsive. Numerov ratios on a log grid.
    """
    lmax = int(6 * kL) + 12
    end = max(14 * kL, lmax + 15.0)
    start = 1e-3
    count = int(np.log(end / start) * end / 0.12) + 2
    s, step = np.linspace(np.log(start), np.log(end), count, retstep=True)
    r = np.exp(s)
    ell = np.arange(lmax + 1)
    local = -r**2 - 2 * sign * eta * r * np.exp(-r / kL)
    T = step**2 / 12 * (local[:, None] + (ell + 0.5)**2)
    U = (2 + 10 * T) / (1 - T)
    ratio = np.exp((ell + 0.5) * step)
    for n in range(1, count - 1):
        ratio = U[n] - 1 / ratio
    g = ratio * (1 - T[-2]) / (1 - T[-1]) * np.sqrt(r[-1] / r[-2])
    S0, S1 = (x * spherical_jn(ell, x) for x in (r[-2], r[-1]))
    C0, C1 = (x * spherical_yn(ell, x) for x in (r[-2], r[-1]))
    shift = np.arctan2(g * S0 - S1, g * C0 - C1)
    return 4*np.pi*np.sum(ell[1:] * np.sin(shift[:-1] - shift[1:])**2)


def born_section(eta, kL):
    return 2 * np.pi * eta**2 * bracket(4 * kL**2)


weak = 0.5 * sum(transfer_section(0.02, 2.0, s) for s in (1, -1))
weak_ratio = weak / born_section(0.02, 2.0)
assert abs(weak_ratio - 1) < 3e-3

# ---- Example: screening length, rate, mobility
L = np.sqrt(eps * kT / (density * e**2))
x = np.linspace(1e-3, 40, 4001)              # energy / kT
k = k_thermal * np.sqrt(x)
maxwell = x**1.5 * np.exp(-x)


def mobility(rate, weight=maxwell):
    return e / m * simpson(weight / rate, x=x) / simpson(weight, x=x)


rate = bh_rate(k, density, L)
mu = mobility(rate)
direct = elastic_rate(k, lambda q: density*(e*e/eps)**2/(q*q + L**-2)**2)
assert np.max(np.abs(direct / rate - 1)) < 1e-5
energy_form = density * e**4 * bracket(4 * k**2 * L**2) / (
    16*np.sqrt(2)*np.pi * eps**2 * np.sqrt(m) * (x * kT)**1.5)
assert np.allclose(energy_form, rate, rtol=1e-10)

# Mobility from the Cartesian average of v_z^2 * tau
t, w = np.polynomial.hermite.hermgauss(40)
tx, ty, tz = np.meshgrid(t, t, t, indexing="ij")
w3 = w[:, None, None] * w[None, :, None] * w[None, None, :] / np.pi**1.5
tau3 = 1 / bh_rate(k_thermal*np.sqrt(tx**2 + ty**2 + tz**2), density, L)
mu_cart = e / kT * np.sum(w3 * (hbar * k_thermal * tz / m)**2 * tau3)
assert abs(mu_cart / mu - 1) < 3e-3

k3 = k_thermal * np.sqrt(3)
b3 = 4 * k3**2 * L**2
mu_frozen = (128 * np.sqrt(2 * np.pi) * eps**2 * kT**1.5
             / (np.sqrt(m) * e**3 * density * bracket(b3)))
assert abs(mu_frozen / mu - 1) < 0.1

# ---- Born error in the mobility
nodes, weights = roots_genlaguerre(10, 3)
k_nodes = k_thermal * np.sqrt(nodes)
tau_scaled = 1 / bh_rate(k_nodes, density, L) / nodes**1.5
mu_nodes = e/m * np.sum(weights * tau_scaled) / (0.75 * np.sqrt(np.pi))
assert abs(mu_nodes / mu - 1) < 5e-3
mu_phase, ratio3 = {}, {}
for sign in (1, -1):
    corr = np.array([transfer_section(1/(q*bohr), q*L, sign)
                     / born_section(1/(q*bohr), q*L) for q in k_nodes])
    mu_phase[sign] = mu * (np.sum(weights * tau_scaled / corr)
                           / np.sum(weights * tau_scaled))
    ratio3[sign] = (transfer_section(1/(k3*bohr), k3*L, sign)
                    / born_section(1/(k3*bohr), k3*L))

# ---- Degeneracy
Nc = 2 * (m * kT / (2 * np.pi * hbar**2))**1.5


def fermi(y, red):
    return 1 / (1 + np.exp(y - red))


def filling(red):
    return 4/np.sqrt(np.pi)*quad(lambda v: v*v*fermi(v*v, red), 0, 7)[0]


def filling_slope(red):
    return 4/np.sqrt(np.pi)*quad(
        lambda v: v*v*fermi(v*v, red)*(1 - fermi(v*v, red)), 0, 7)[0]


reduced = brentq(lambda y: filling(y) - density / Nc, -15, 10)
screen_ratio = filling_slope(reduced) / filling(reduced)
assert abs(screen_ratio - (1 - density / Nc / 2**1.5)) < 1e-3
occ = fermi(x, reduced)
mu_fd = mobility(bh_rate(k, density, L / np.sqrt(screen_ratio)),
                 x**1.5 * occ * (1 - occ))

# ---- Wave-vector dependence of static screening (nondegenerate gas)
for y in (0.4, 1.5):
    response = quad(lambda v: np.exp(-v*v - y*y) * np.sinh(2*v*y)
                    / (2*v*y) / np.sqrt(np.pi), 1e-9, 9)[0] * 2
    assert abs(response / (dawsn(y) / y) - 1) < 1e-6


def dynamic_range_coupling(q):
    y = q / (2 * k_thermal)
    return density*(e*e/eps)**2 / (q*q + dawsn(y)/y / L**2)**2


mu_q = mobility(elastic_rate(k, dynamic_range_coupling))

# ---- Phonons
n_phonon = 1 / np.expm1(phonon_energy / kT)
polar = e**2*phonon_energy/(2*eps0) * (1/eps_high - 1/eps_static)


def polar_rate(k, momentum=True):
    k = np.atleast_1d(k)[:, None]
    total = 0
    for sign, occupation in ((1, n_phonon), (-1, n_phonon + 1)):
        final = (hbar * k)**2 / (2 * m) + sign * phonon_energy
        kf = np.sqrt(2 * m * np.maximum(final, 0)) / hbar
        weight = 1 - kf / k * gl_x if momentum else 1.0
        total = total + occupation * kf[:, 0] * np.sum(
            gl_w * weight / (k**2 + kf**2 - 2 * k * kf * gl_x), axis=1)
    return polar * m / (2 * np.pi * hbar**3) * total


k_test = np.sqrt(2 * m * 2.5 * phonon_energy) / hbar
closed = polar * m / (np.pi * hbar**3 * k_test) * (
    n_phonon*np.arcsinh(np.sqrt(2.5)) + (n_phonon+1)*np.arcsinh(np.sqrt(1.5)))
assert abs(polar_rate(k_test, False)[0] / closed - 1) < 1e-6


def acoustic_rate(k):
    return elastic_rate(k, lambda q: deformation**2*kT/stiffness + 0*q)


def piezo_rate(k):
    return elastic_rate(k, lambda q: piezo_K2 * e**2 * kT / (eps * q**2))


mu_all = mobility(rate + polar_rate(k) + acoustic_rate(k) + piezo_rate(k))

# ---- Electron-electron limit, freeze-out, nonparabolicity
mu_drift = e / m * simpson(maxwell, x=x) / simpson(maxwell * rate, x=x)
assert mu_drift < mu
binding = hbar**2 / (2 * m * bohr**2)
law = Nc / 2 * np.exp(-binding / kT)
n_free = (-law + np.sqrt(law**2 + 4 * law * density)) / 2
L_free = np.sqrt(eps * kT / (n_free * e**2))
mu_freeze = mobility(bh_rate(k, n_free, L_free))
alpha = (1 - mass_ratio)**2 / gap_eV

# ---- Output
cm2 = 1e4


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("test lattice sum / formula", lattice_yukawa/formula_yukawa, fmt=".5f")
show("test weak phase shifts / formula", weak_ratio, fmt=".5f")
show("temperature", temperature, "K")
show("donor density = electron density", density / 1e6, "cm^-3")
show("band mass", mass_ratio, "m_e")
show("static relative permittivity", eps_static)
show("kT", kT / e * 1e3, "meV")
show("screening length L", L * 1e9, "nm")
show("effective Bohr radius", bohr * 1e9, "nm")
for mult in (1, 3, 6):
    ki = k_thermal * np.sqrt(mult)
    bi = 4 * ki**2 * L**2
    ri = bh_rate(ki, density, L)
    print(f"E={mult}kT: E={mult*kT/e*1e3:.2f} meV, k={ki/1e9:.4f} nm^-1, "
          f"b={bi:.1f}")
    print(f"  ln(1+b)={np.log1p(bi):.4f}, b/(1+b)={bi/(1+bi):.4f}, "
          f"bracket={bracket(bi):.4f}")
    print(f"  rate={ri:.4g} s^-1, tau={1e12/ri:.3f} ps")
show("total rate / momentum rate at 3kT", b3**2/(2*(1+b3))/bracket(b3))
show("rate excess if rational term dropped, 3kT",
     100 * (np.log1p(b3) / bracket(b3) - 1), "%", ".1f")
show("Brooks-Herring mobility", mu * cm2, "cm2/Vs")
show("mobility, bracket frozen at 3kT", mu_frozen * cm2, "cm2/Vs")
show("Born parameter 1/(k a_B) at 3kT", 1 / (k3 * bohr))
show("phase-shift/Born rate at 3kT, attractive", ratio3[1])
show("phase-shift/Born rate at 3kT, repulsive", ratio3[-1])
show("phase-shift mobility, attractive", mu_phase[1] * cm2, "cm2/Vs")
show("phase-shift mobility, repulsive", mu_phase[-1] * cm2, "cm2/Vs")
show("electron density / Nc", density / Nc)
show("degenerate / Debye value of 1/L^2", screen_ratio)
show("mobility with Fermi statistics", mu_fd * cm2, "cm2/Vs")
show("mobility with q-dependent screening", mu_q * cm2, "cm2/Vs")
show("LO phonon energy", phonon_energy / e * 1e3, "meV")
show("high-frequency relative permittivity", eps_high)
show("deformation potential", deformation / e, "eV")
show("elastic stiffness", stiffness / 1e9, "GPa")
show("piezoelectric coupling K^2", piezo_K2)
show("polar-optical rate at 3kT", polar_rate(k3)[0], "s^-1")
k6 = k_thermal * np.sqrt(6)
show("polar-optical rate at 6kT", polar_rate(k6)[0], "s^-1")
show("acoustic rate at 3kT", acoustic_rate(k3)[0], "s^-1")
show("piezoelectric rate at 3kT", piezo_rate(k3)[0], "s^-1")
show("mobility with phonon rates added", mu_all * cm2, "cm2/Vs")
show("mobility, drifted-Maxwellian limit", mu_drift * cm2, "cm2/Vs")
show("unscreened donor binding energy", binding / e * 1e3, "meV")
show("ionised fraction with that binding", n_free / density)
show("mobility with that ionised fraction", mu_freeze * cm2, "cm2/Vs")
show("band gap used for nonparabolicity", gap_eV, "eV")
show("nonparabolic mass increase at 3kT", 200*alpha*3*kT/e, "%", ".2f")
show("mean ion spacing N^(-1/3)", density**(-1/3) * 1e9, "nm")
show("radius where bare Coulomb energy = kT",
     e**2 / (4 * np.pi * eps * kT) * 1e9, "nm")
print("verified")
```

Running it gives:

```
test lattice sum / formula: 1.00007
test weak phase shifts / formula: 0.99993
temperature: 77 K
donor density = electron density: 3e+15 cm^-3
band mass: 0.067 m_e
static relative permittivity: 12.9
kT: 6.635 meV
screening length L: 39.71 nm
effective Bohr radius: 10.19 nm
E=1kT: E=6.64 meV, k=0.1080 nm^-1, b=73.6
  ln(1+b)=4.3121, b/(1+b)=0.9866, bracket=3.3255
  rate=8.278e+11 s^-1, tau=1.208 ps
E=3kT: E=19.91 meV, k=0.1871 nm^-1, b=220.8
  ln(1+b)=5.4017, b/(1+b)=0.9955, bracket=4.4062
  rate=2.111e+11 s^-1, tau=4.738 ps
E=6kT: E=39.81 meV, k=0.2646 nm^-1, b=441.6
  ln(1+b)=6.0926, b/(1+b)=0.9977, bracket=5.0949
  rate=8.629e+10 s^-1, tau=11.589 ps
total rate / momentum rate at 3kT: 24.94
rate excess if rational term dropped, 3kT: 22.6 %
Brooks-Herring mobility: 1.059e+05 cm2/Vs
mobility, bracket frozen at 3kT: 1.08e+05 cm2/Vs
Born parameter 1/(k a_B) at 3kT: 0.5246
phase-shift/Born rate at 3kT, attractive: 0.9915
phase-shift/Born rate at 3kT, repulsive: 0.8126
phase-shift mobility, attractive: 1.072e+05 cm2/Vs
phase-shift mobility, repulsive: 1.318e+05 cm2/Vs
electron density / Nc: 0.05301
degenerate / Debye value of 1/L^2: 0.9816
mobility with Fermi statistics: 1.066e+05 cm2/Vs
mobility with q-dependent screening: 1.045e+05 cm2/Vs
LO phonon energy: 36 meV
high-frequency relative permittivity: 10.9
deformation potential: 7 eV
elastic stiffness: 140 GPa
piezoelectric coupling K^2: 0.003
polar-optical rate at 3kT: 1.005e+10 s^-1
polar-optical rate at 6kT: 2.248e+12 s^-1
acoustic rate at 3kT: 2.96e+10 s^-1
piezoelectric rate at 3kT: 3.173e+10 s^-1
mobility with phonon rates added: 6.527e+04 cm2/Vs
mobility, drifted-Maxwellian limit: 4.941e+04 cm2/Vs
unscreened donor binding energy: 5.478 meV
ionised fraction with that binding: 0.8323
mobility with that ionised fraction: 1.222e+05 cm2/Vs
band gap used for nonparabolicity: 1.5 eV
nonparabolic mass increase at 3kT: 2.31 %
mean ion spacing N^(-1/3): 69.34 nm
radius where bare Coulomb energy = kT: 16.82 nm
verified
```
